# Orbital quenching: from linear to quadratic Zeeman response of a p electron: test program

```python
# RESULT UNDER TEST
# A nondegenerate eigenstate of a real, spinless Hamiltonian has <L> = 0.
# For a p electron with p_x lowest in an orthorhombic crystal field, and B along z,
#   ground shift = (D - W)/2,  W = sqrt(D^2 + 4 (mu_B B)^2),  D = E_y - E_x,
#   <L_z>/hbar = -2 mu_B B / W,  local power d ln|shift| / d ln B = 1 + D/W.
# The response is linear for D << 2 mu_B B and quadratic for D >> 2 mu_B B.
# Symbols: L in units of hbar, lengths in Bohr radii a0, energies in meV, B in tesla.
# The orbital is x_j exp(-zeta r); the crystal potential energy is
#   V = a x^2 + b y^2 - (a+b) z^2.  Spin and coupling to other shells are left out.
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import lpmv

mu_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
a0 = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
hbar_meV_ps = const.hbar / const.e * 1e15
dia_unit = const.e * a0**2 / (8 * const.m_e) * 1e3   # e^2 a0^2/(8m), meV/T^2


def angular_momentum(basis):
    """Lx, Ly, Lz in a list of (l, m) states, from the ladder relations."""
    n = len(basis)
    raising = np.zeros((n, n), complex)
    for j, (l, m) in enumerate(basis):
        if m < l:
            raising[basis.index((l, m + 1)), j] = np.sqrt(l*(l+1) - m*(m+1))
    lowering = raising.conj().T
    return np.array([(raising + lowering) / 2, (raising - lowering) / 2j,
                     np.diag([float(m) for l, m in basis])])


# Angular quadrature
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(12)
n_phi = 24
phi_nodes = 2 * np.pi * np.arange(n_phi) / n_phi
cos_t, phi = [g.ravel() for g in np.meshgrid(cos_nodes, phi_nodes, indexing="ij")]
w_ang = np.repeat(cos_weights, n_phi) * 2 * np.pi / n_phi
sin_t = np.sqrt(1 - cos_t**2)
unit = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])


# General theorem: particle on a sphere, potential without any symmetry
def spherical_harmonic(l, m):
    k = abs(m)
    norm = np.sqrt((2*l+1) / (4*np.pi) * factorial(l-k) / factorial(l+k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


basis = [(l, m) for l in range(4) for m in range(-l, l + 1)]
Y = np.array([spherical_harmonic(l, m) for l, m in basis])
assert np.allclose((Y.conj() * w_ang) @ Y.T, np.eye(len(basis)), atol=1e-12)
ux, uy, uz = unit
lopsided = 3 * (2*ux + 0.8*uy + 0.6*uz + 1.3*ux*uy - 0.7*uy*uz + 1.9*ux**2*uz)
H_sphere = (np.diag([float(l*(l+1)) for l, m in basis])
            + (Y.conj() * w_ang * lopsided) @ Y.T)
L_sphere = angular_momentum(basis)


def mean_L_all_states(H):
    energies, states = np.linalg.eigh(H)
    means = np.einsum("in,kij,jn->kn", states.conj(), L_sphere, states).real
    return np.diff(energies).min(), np.abs(means).max()


gap_real, max_L_real = mean_L_all_states(H_sphere)
assert gap_real > 1e-3 and max_L_real < 1e-9
# Control: time reversal broken, levels still nondegenerate, quenching must fail
gap_broken, max_L_broken = mean_L_all_states(H_sphere + 0.5 * L_sphere[2])
assert gap_broken > 1e-3 and max_L_broken > 0.01

# A degenerate doublet can also be quenched: d(z^2) and d(x^2-y^2)
L_d = angular_momentum([(2, m) for m in range(-2, 3)])
doublet = np.array([[0, 0, 1, 0, 0], [1/np.sqrt(2), 0, 0, 0, 1/np.sqrt(2)]])
assert np.abs(doublet @ L_d @ doublet.T).max() < 1e-12

# Operators in the p shell by three-dimensional quadrature
zeta = 1.5
t_nodes, t_weights = np.polynomial.laguerre.laggauss(12)
r_nodes = t_nodes / (2 * zeta)
w_rad = t_weights * np.exp(t_nodes) / (2 * zeta) * r_nodes**2
points = (unit[:, None, :] * r_nodes[None, :, None]).reshape(3, -1)
weights = (w_rad[:, None] * w_ang[None, :]).ravel()


def raw_p(j, pts):
    return pts[j] * np.exp(-zeta * np.sqrt((pts**2).sum(axis=0)))


norm_p = 1 / np.sqrt(np.sum(weights * raw_p(0, points)**2))
P = np.array([norm_p * raw_p(j, points) for j in range(3)])
step = 1e-4
gradient = np.zeros((3, 3, points.shape[1]))          # [orbital, direction, point]
for j in range(3):
    for d in range(3):
        shift_vec = np.zeros((3, 1))
        shift_vec[d] = step
        gradient[j, d] = norm_p * (raw_p(j, points + shift_vec)
                                   - raw_p(j, points - shift_vec)) / (2 * step)
L = np.zeros((3, 3, 3), complex)
for k in range(3):
    u, v = (k + 1) % 3, (k + 2) % 3
    L_on_p = -1j * (points[u] * gradient[:, v] - points[v] * gradient[:, u])
    L[k] = (P * weights) @ L_on_p.T
levi_civita = np.array([[[(i-j)*(j-k)*(k-i)/2 for k in range(3)]
                         for j in range(3)] for i in range(3)])
assert np.abs(L + 1j * levi_civita).max() < 1e-6      # finite-difference error
L = (L + L.conj().transpose(0, 2, 1)) / 2
L_squared_px = sum((L[k] @ L[k])[0, 0].real for k in range(3))
Lz_squared_px = (L[2] @ L[2])[0, 0].real
assert abs(L_squared_px - 2) < 1e-5 and abs(Lz_squared_px - 1) < 1e-5


def matrix_of(function):
    return (P * weights * function) @ P.T


r_squared = (points**2).sum(axis=0)
r2 = matrix_of(r_squared)[0, 0]
assert abs(r2 - 7.5 / zeta**2) < 1e-9

# Crystal-field coefficients chosen from the two reference splittings
gap_y, gap_z = 1.0, 3.0
E_x = -(gap_y + gap_z) / 3
coef_a = 5 * E_x / (2 * r2)
coef_b = 5 * (E_x + gap_y) / (2 * r2)
V = matrix_of(coef_a * points[0]**2 + coef_b * points[1]**2
              - (coef_a + coef_b) * points[2]**2)
predicted = 2 * r2 / 5 * np.array([coef_a, coef_b, -(coef_a + coef_b)])
assert np.allclose(V, np.diag(predicted), atol=1e-9)
assert abs(V[1, 1] - V[0, 0] - gap_y) < 1e-9
assert abs(V[2, 2] - V[0, 0] - gap_z) < 1e-9

# Free oscillation of <Lz> in the crystal field, starting from (p_x + i p_y)/sqrt(2)
start = np.array([1, 1j, 0]) / np.sqrt(2)
for time_ps in (0.3, 1.1, 2.9):
    psi = expm(-1j * V * time_ps / hbar_meV_ps) @ start
    mean = (psi.conj() @ L[2] @ psi).real
    assert abs(mean - np.cos(gap_y * time_ps / hbar_meV_ps)) < 1e-5
period = 2 * np.pi * hbar_meV_ps / gap_y


# Zeeman response by diagonalization
def hamiltonian(scale, field):
    return scale * V + mu_B * np.einsum("k,kij->ij", np.asarray(field, float), L)


def ground_shift(scale, field):
    return (np.linalg.eigvalsh(hamiltonian(scale, field))[0]
            - np.linalg.eigvalsh(scale * V)[0])


def response_along_z(scale, B):
    """Shift, local power and <Lz> from diagonalization, checked against formulas."""
    shift = ground_shift(scale, [0, 0, B])
    h = 1e-3
    power = np.log(ground_shift(scale, [0, 0, B*np.exp(h)])
                   / ground_shift(scale, [0, 0, B*np.exp(-h)])) / (2 * h)
    psi = np.linalg.eigh(hamiltonian(scale, [0, 0, B]))[1][:, 0]
    mean_Lz = (psi.conj() @ L[2] @ psi).real
    D, beta = scale * gap_y, mu_B * B
    W = np.hypot(D, 2 * beta)
    assert abs(shift / ((D - W) / 2) - 1) < 1e-5
    assert abs(power - (1 + D / W)) < 1e-5
    assert abs(mean_Lz + 2 * beta / W) < 1e-5
    alpha = 0.5 * np.arctan2(2 * beta, D)
    assert abs(psi[1] / psi[0] + 1j * np.tan(alpha)) < 1e-5
    return shift, power, mean_Lz


B_ref = 10.0
scales = (0.0, 0.1, 1.0, 10.0, 100.0)
scale_table = [response_along_z(s, B_ref) for s in scales]
B_cross = gap_y / (2 * mu_B)
fields = (1.0, B_cross, 100.0)
field_table = [response_along_z(1.0, B) for B in fields]
linear_limit = -mu_B * B_ref
quadratic_limit = -(mu_B * B_ref)**2 / (100 * gap_y)
assert abs(scale_table[0][0] / linear_limit - 1) < 1e-5
assert abs(scale_table[-1][0] / quadratic_limit - 1) < 1e-4   # next order is 3e-5
assert abs(field_table[1][1] - 1 - 1 / np.sqrt(2)) < 1e-5

# Weak field in a general direction; neglected relative order is (mu_B B/gap)^2
weak = np.array([0.05, 0.06, 0.062])
tensor_shift = -mu_B**2 * (weak[2]**2 / gap_y + weak[1]**2 / gap_z)
assert abs(ground_shift(1.0, weak) / tensor_shift - 1) < 1e-4

# Field along x: the Zeeman term never shifts p_x, which stays the ground state
# until another level crosses below it
B_level = np.sqrt(gap_y * gap_z) / mu_B
below = np.linalg.eigh(hamiltonian(1.0, [0.999 * B_level, 0, 0]))[1][:, 0]
above = np.linalg.eigh(hamiltonian(1.0, [1.001 * B_level, 0, 0]))[1][:, 0]
assert abs(below[0])**2 > 0.99 and abs(above[0])**2 < 0.01
assert abs(ground_shift(1.0, [B_ref, 0, 0])) < 1e-10

# Diamagnetic term
dia_z = dia_unit * matrix_of(r_squared - points[2]**2)
dia_x = dia_unit * matrix_of(r_squared - points[0]**2)
assert abs(dia_z[0, 0] / (dia_unit * 8 * r2 / 10) - 1) < 1e-9
assert abs(dia_x[0, 0] / (dia_unit * 8 * r2 / 20) - 1) < 1e-9
assert abs(dia_z[0, 0] / dia_z[1, 1] - 1) < 1e-9
assert abs(dia_z[0, 1]) < 1e-12 * dia_unit
H_full = hamiltonian(100.0, [0, 0, B_ref]) + dia_z * B_ref**2
total_shift = np.linalg.eigvalsh(H_full)[0] - np.linalg.eigvalsh(100.0 * V)[0]
dia_energy_z = dia_z[0, 0] * B_ref**2
dia_energy_x = dia_x[0, 0] * B_ref**2
assert abs((total_shift - scale_table[-1][0]) / dia_energy_z - 1) < 1e-6
cancel_gap_eV = mu_B**2 / dia_z[0, 0] / 1e3
assert abs(cancel_gap_eV / (2.5 / r2 * hartree_eV) - 1) < 1e-6

print("GENERAL THEOREM, particle on a sphere, basis cut to 16 states")
print(f"smallest level gap, real H: {gap_real:.4f} hbar^2/(2I)")
print(f"largest |<L_k>| below 1e-9 hbar, real H: {max_L_real < 1e-9}")
print(f"largest |<L_k>|, time reversal broken: {max_L_broken:.3f} hbar")
print("P ORBITAL AND CRYSTAL FIELD")
print(f"zeta = {zeta:.1f} 1/a0")
print(f"<r^2> = {r2:.4f} a0^2")
print(f"<L^2> in p_x = {L_squared_px:.4f} hbar^2")
print(f"<Lz^2> in p_x = {Lz_squared_px:.4f} hbar^2")
print(f"coefficient a = {coef_a:.4f} meV/a0^2")
print(f"coefficient b = {coef_b:.4f} meV/a0^2")
print(f"E_x, E_y, E_z = {V[0,0]:.4f}, {V[1,1]:.4f}, {V[2,2]:.4f} meV")
print(f"reference splittings D_y, D_z = {gap_y:.1f}, {gap_z:.1f} meV")
print(f"period of <Lz> oscillation at D_y = 1 meV: {period:.3f} ps")
print("ZEEMAN RESPONSE, B along z")
print(f"mu_B = {mu_B:.6f} meV/T")
print(f"mu_B B at {B_ref:.0f} T = {mu_B * B_ref:.5f} meV")
print(f"Fixed B = {B_ref:.0f} T: D_y (meV), shift (meV), power, <Lz> (hbar)")
for s, (shift, power, mean_Lz) in zip(scales, scale_table):
    print(f"  {s*gap_y:6.1f}  {shift:.6f}  {power:.4f}  {mean_Lz:.5f}")
print(f"quadratic formula at D_y = 100 meV: {quadratic_limit:.6f} meV")
print(f"crossover field B* at D_y = 1 meV: {B_cross:.3f} T")
print(f"crossover field B* at D_y = 100 meV: {100 * B_cross:.1f} T")
print("Fixed D_y = 1 meV: B (T), shift (meV), power, <Lz> (hbar)")
for B, (shift, power, mean_Lz) in zip(fields, field_table):
    print(f"  {B:7.3f}  {shift:.6f}  {power:.4f}  {mean_Lz:.5f}")
print("OTHER DIRECTIONS AND DIAMAGNETISM")
print(f"level crossing for B along x, reference splittings: {B_level:.2f} T")
print(f"diamagnetic energy of p_x, 10 T along z: {dia_energy_z:.3e} meV")
print(f"diamagnetic energy of p_x, 10 T along x: {dia_energy_x:.3e} meV")
print(f"total shift, 10 T along z, D_y = 100 meV: {total_shift:.6f} meV")
print(f"D_y at which the two quadratic terms cancel: {cancel_gap_eV:.2f} eV")
print("verified")
```

Printed output:

```
GENERAL THEOREM, particle on a sphere, basis cut to 16 states
smallest level gap, real H: 0.0122 hbar^2/(2I)
largest |<L_k>| below 1e-9 hbar, real H: True
largest |<L_k>|, time reversal broken: 2.366 hbar
P ORBITAL AND CRYSTAL FIELD
zeta = 1.5 1/a0
<r^2> = 3.3333 a0^2
<L^2> in p_x = 2.0000 hbar^2
<Lz^2> in p_x = 1.0000 hbar^2
coefficient a = -1.0000 meV/a0^2
coefficient b = -0.2500 meV/a0^2
E_x, E_y, E_z = -1.3333, -0.3333, 1.6667 meV
reference splittings D_y, D_z = 1.0, 3.0 meV
period of <Lz> oscillation at D_y = 1 meV: 4.136 ps
ZEEMAN RESPONSE, B along z
mu_B = 0.057884 meV/T
mu_B B at 10 T = 0.57884 meV
Fixed B = 10 T: D_y (meV), shift (meV), power, <Lz> (hbar)
     0.0  -0.578838  1.0000  -1.00000
     0.1  -0.530994  1.0861  -0.99629
     1.0  -0.264888  1.6537  -0.75676
    10.0  -0.033394  1.9934  -0.11500
   100.0  -0.003350  1.9999  -0.01158
quadratic formula at D_y = 100 meV: -0.003351 meV
crossover field B* at D_y = 1 meV: 8.638 T
crossover field B* at D_y = 100 meV: 863.8 T
Fixed D_y = 1 meV: B (T), shift (meV), power, <Lz> (hbar)
    1.000  -0.003339  1.9934  -0.11500
    8.638  -0.207107  1.7071  -0.70711
  100.000  -5.309937  1.0861  -0.99629
OTHER DIRECTIONS AND DIAMAGNETISM
level crossing for B along x, reference splittings: 29.92 T
diamagnetic energy of p_x, 10 T along z: 1.642e-05 meV
diamagnetic energy of p_x, 10 T along x: 8.209e-06 meV
total shift, 10 T along z, D_y = 100 meV: -0.003334 meV
D_y at which the two quadratic terms cancel: 20.41 eV
verified
```
